\section*{The Fowler–Nordheim Exponent of a Triangular Barrier, part 1}

(Sections cited here and not found follow in the second part.)

\section{From a flat barrier to the three-halves power}

\subsection{Definitions and conventions}

A metal fills $x<0$ and a semiconductor fills $x>0$. An electron of charge $-q$, with $q>0$, comes from the metal along $+x$. Energies inside the barrier are measured from the energy of this electron, so $u(x)$ denotes the conduction-band edge minus the electron energy. Where $u>0$ the electron is classically forbidden; a point where $u=0$ is a turning point.

The barrier height $\phi$ is the value of $u$ just inside the semiconductor, before any image-force correction. For an electron at the metal Fermi level it is the Schottky barrier height. The field magnitude is $F>0$, and its direction is such that the band edge falls with $x$:
\begin{equation}
u(x)=\phi-qFx ,\qquad x>0 .
\label{eq:triangle}
\end{equation}
This is the triangular barrier. If $\phi$ is given in eV and $F$ in V/nm, then $qF$ has the same numerical value in eV/nm. The conversion is $1\ \mathrm{MV/cm}=0.1\ \mathrm{V/nm}$.

The semiconductor has one parabolic band with mass $m$ along the field; the free-electron mass is $m_0$. Momentum parallel to the interface is conserved and is taken at the band minimum, which leaves a one-dimensional problem. There is no scattering. The transmission $T$ is the transmitted particle flux divided by the incident flux. The aim is to show that, for $G\gg1$,
\begin{equation}
T\simeq P\,e^{-G},\qquad
G=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF},
\label{eq:claim}
\end{equation}
with a prefactor $P$ that does not depend on $F$.

\subsection{The simple case: a flat barrier}

Let $u=\phi$ for $0<x<d$, with the same mass $m$ and the same wave number $k$ on both sides. Inside the barrier the Schr\"odinger equation reads
\begin{equation}
-\frac{\hbar^2}{2m}\psi''+\phi\,\psi=0
\quad\Longrightarrow\quad
\psi''=\kappa_0^2\psi,\qquad \kappa_0=\frac{\sqrt{2m\phi}}{\hbar}.
\label{eq:kappa0}
\end{equation}
Choose the transmitted wave as $e^{ik(x-d)}$. At $x=d$ its value is 1 and its derivative is $ik$. The solution in the barrier with these two values is
\begin{equation}
\psi(x)=\cosh\kappa_0(x-d)+\frac{ik}{\kappa_0}\sinh\kappa_0(x-d).
\end{equation}
At the entrance this gives
\begin{align}
\psi(0)&=\cosh\kappa_0d-\frac{ik}{\kappa_0}\sinh\kappa_0d,\\
\psi'(0)&=-\kappa_0\sinh\kappa_0d+ik\cosh\kappa_0d .
\end{align}
For $x<0$ the wave is $Ae^{ikx}+Re^{-ikx}$, so $\psi(0)=A+R$ and $\psi'(0)/(ik)=A-R$. Half the sum is the incident amplitude:
\begin{equation}
A=\cosh\kappa_0d+\frac{i}{2}\left(\frac{\kappa_0}{k}-\frac{k}{\kappa_0}\right)\sinh\kappa_0d .
\end{equation}
The wave numbers on the two sides are equal, hence $T=1/|A|^2$. As $d\to0$, $A\to1$ and $T\to1$, as it must when the barrier is removed.

For $\kappa_0d\gg1$ both hyperbolic functions tend to $e^{\kappa_0d}/2$. Since $(\kappa_0/k)(k/\kappa_0)=1$,
\begin{equation}
|A|^2\to\frac{e^{2\kappa_0d}}{4}
\left[1+\frac14\left(\frac{\kappa_0}{k}-\frac{k}{\kappa_0}\right)^2\right]
=\frac{e^{2\kappa_0d}}{16}\left(\frac{\kappa_0}{k}+\frac{k}{\kappa_0}\right)^2 .
\end{equation}
With $s=\kappa_0/k$ this becomes
\begin{equation}
T\to\left(\frac{4s}{1+s^2}\right)^2e^{-2\kappa_0d}.
\label{eq:flat}
\end{equation}
The exponent is twice the decay rate times the thickness. The factor two arises because the amplitude falls as $e^{-\kappa_0d}$ and the flux goes as its square. The matching at the two sharp edges affects the prefactor alone.

\subsection{A barrier whose height varies}

For a general $u(x)>0$ the equation is $\psi''=\kappa^2(x)\psi$, with $\kappa(x)=\sqrt{2mu(x)}/\hbar$. Write $\psi=e^{S}$. Then $\psi''=(S''+S'^2)e^S$, and
\begin{equation}
S'^2+S''=\kappa^2 .
\end{equation}
If $\kappa$ changes little over one decay length, $S''$ is small beside $S'^2$ and $S'\simeq\pm\kappa$. For the next term put $S'=\pm\kappa+\sigma$. The terms of first order in the slow variation are
\begin{equation}
\pm2\kappa\sigma\pm\kappa'=0
\quad\Longrightarrow\quad
\sigma=-\frac{\kappa'}{2\kappa},
\end{equation}
so that
\begin{equation}
\psi\simeq\frac{1}{\sqrt{\kappa}}\exp\left(\pm\int\kappa\,dx\right).
\label{eq:wkb}
\end{equation}
This is the WKB form. An outgoing wave beyond the barrier, followed back towards the metal, joins mainly to the solution that grows in that direction. The flux ratio therefore contains
\begin{equation}
e^{-G},\qquad G=2\int\kappa(x)\,dx ,
\label{eq:Gdef}
\end{equation}
with the integral taken over the forbidden region. For constant $\kappa$ and thickness $d$ it returns $2\kappa_0d$.

The approximation requires $|\kappa'|\ll\kappa^2$. This fails at a turning point, where $\kappa=0$. The integral in \eqref{eq:Gdef} remains finite there, but the prefactor and the joining of the waves need a separate treatment, which the second half supplies.

\subsection{The triangle}

For \eqref{eq:triangle} the turning point is at
\begin{equation}
w=\frac{\phi}{qF}.
\label{eq:w}
\end{equation}
Use $u$ as the integration variable. Since $du=-qF\,dx$, and $u$ runs from $\phi$ at $x=0$ to zero at $x=w$, reversing the limits removes the minus sign:
\begin{equation}
G=\frac{2\sqrt{2m}}{\hbar}\int_0^w\sqrt{u}\,dx
=\frac{2\sqrt{2m}}{\hbar qF}\int_0^\phi u^{1/2}\,du
=\frac{2\sqrt{2m}}{\hbar qF}\cdot\frac23\phi^{3/2}.
\end{equation}
The product $2\cdot\frac23$ is $\frac43$, which gives the exponent in \eqref{eq:claim}. An equivalent form is
\begin{equation}
G=\frac43\kappa_0w=\frac23\,(2\kappa_0w).
\label{eq:twothirds}
\end{equation}
A triangle thus has two thirds of the exponent of a flat barrier with the same top and the same width, because the mean of $\sqrt{u/\phi}$ across it is $2/3$.

The three-halves power has two sources. The decay rate at the top contributes $\phi^{1/2}$, and the width contributes $\phi/F$. A higher barrier is harder to penetrate per unit length and is also longer.

The dependence on field has a wider basis than the dependence on height. If the decay rate is some other function $\kappa(u)$ of the local depth below the band edge, the same change of variable gives
\begin{equation}
G=\frac{2}{qF}\int_0^\phi\kappa(u)\,du .
\label{eq:general}
\end{equation}
Within WKB, a straight potential therefore gives $G\propto1/F$ for any such function. The power $3/2$ requires in addition $\kappa\propto\sqrt u$, which is the parabolic band.

The condition for WKB at the interface can be expressed through $G$. Differentiating $\kappa^2=2m(\phi-qFx)/\hbar^2$ gives $|\kappa'|=mqF/(\hbar^2\kappa)$. At $x=0$, $\kappa_0^2=2mqFw/\hbar^2$, so
\begin{equation}
\frac{|\kappa'|}{\kappa^2}\bigg|_{x=0}
=\frac{mqF}{\hbar^2\kappa_0^3}=\frac{1}{2\kappa_0w}=\frac{2}{3G}.
\end{equation}
A large exponent and a slowly varying decay rate at the interface are the same condition.

\subsection{Return to the flat barrier}

Suppose that the barrier layer ends at $d<w$, before the band edge has fallen to the electron energy. The lower limit of the $u$ integral is then $\phi-qFd$, and
\begin{equation}
G_d=\frac{4\sqrt{2m}}{3\hbar qF}\left[\phi^{3/2}-(\phi-qFd)^{3/2}\right].
\label{eq:trap}
\end{equation}
For $qFd\ll\phi$, expand
\begin{equation}
(\phi-qFd)^{3/2}=\phi^{3/2}\left[1-\frac32\frac{qFd}{\phi}
+\frac38\left(\frac{qFd}{\phi}\right)^2+\dots\right].
\end{equation}
The first terms cancel in \eqref{eq:trap}, leaving
\begin{equation}
G_d=2\kappa_0d\left(1-\frac{qFd}{4\phi}+\dots\right).
\end{equation}
The flat result returns as $F\to0$ at fixed $d$. At the other end, $d=w$, the second term in \eqref{eq:trap} vanishes and the triangle returns. The law $G\propto1/F$ belongs to barriers that the field itself terminates.

\subsection{A depletion barrier is a bent triangle}

In a depleted semiconductor with donor density $N$ and permittivity $\varepsilon$, the fixed charge makes the field fall with depth. If $\Phi$ is the total band bending, as an energy, and $W$ the depletion width, then
\begin{equation}
u(x)=\phi-\Phi+c(W-x)^2,\qquad c=\frac{q^2N}{2\varepsilon},\qquad \Phi=cW^2 .
\label{eq:depl}
\end{equation}
Expanding the square gives $u=\phi-qFx+cx^2$, where the surface field obeys $qF=2cW$. Hence $\Phi=(qF)^2/(4c)$.

For $\Phi\gg\phi$ the term $cx^2$ is a small correction. Expanding $\sqrt{u}$ to first order in $c$ gives a change
\begin{equation}
\delta G=\frac{\sqrt{2m}}{\hbar}\,c\int_0^w\frac{x^2\,dx}{\sqrt{qF(w-x)}} .
\end{equation}
The shift of the turning point adds nothing at this order because $\kappa$ vanishes there. With $v=w-x$,
\begin{equation}
\int_0^w\frac{(w-v)^2}{\sqrt v}\,dv
=\left(2-\frac43+\frac25\right)w^{5/2}=\frac{16}{15}w^{5/2}.
\end{equation}
Because $\sqrt{qF}=\sqrt{\phi/w}$, this gives $\delta G=\frac{16}{15}\kappa_0cw^3/\phi$. Division by $G=\frac43\kappa_0w$ and the use of $cw^2=\phi^2/(4\Phi)$ lead to
\begin{equation}
\frac{\delta G}{G}=\frac45\,\frac{cw^2}{\phi}=\frac{\phi}{5\Phi}.
\label{eq:bend}
\end{equation}
The triangle is the limit of large reverse bias.

The opposite limit is $\Phi=\phi$, where the whole depletion region is the barrier and $u=c(W-x)^2$. The decay rate is then linear in $x$, and
\begin{equation}
G_{\rm par}=2\cdot\frac12\kappa_0W=\kappa_0W
=\frac{\sqrt{2m\phi}}{\hbar}\sqrt{\frac{\phi}{c}}
=\frac{\phi}{E_{00}},\qquad
E_{00}=\frac{q\hbar}{2}\sqrt{\frac{N}{m\varepsilon}} .
\label{eq:E00}
\end{equation}
At fixed doping this exponent is linear in $\phi$. The surface field is given by $qF=2\phi/W$, so a triangle with that field has width $W/2$ and exponent $\frac23\kappa_0W$. The parabolic exponent is $3/2$ times larger. Numerical quadrature gives a power of 1.0000 and a ratio of 1.5000. A contact to heavily doped semiconductor near zero bias is close to this limit if the bulk Fermi level lies near the band edge, and the three-halves law should not be applied to it. In strongly degenerate material the Fermi level lies well above the band edge, so $\Phi>\phi$ and the exponent is smaller than $\phi/E_{00}$.

\subsection{First numbers}

Take $\phi=1.2$ eV, $m=0.33\,m_0$ and $F=2.5$ MV/cm, rough values for a titanium contact on 4H-SiC under strong reverse bias. The width is $w=1.2/0.25=4.8$ nm. For the free mass the constant $4\sqrt{2m_0}/(3\hbar q)$ is 68.31 MV/cm per eV$^{3/2}$. Multiplication by $\sqrt{0.33}$ gives 39.24 in the same unit. Therefore
\begin{equation}
G=\frac{39.24\times1.2^{3/2}}{2.5}
=\frac{39.24\times1.3145}{2.5}=20.63,
\qquad e^{-G}=1.09\times10^{-9}.
\end{equation}
Differentiating $\ln G$ gives the sensitivities
\begin{equation}
\frac{\partial G}{\partial\ln F}=-G,\qquad
\frac{\partial G}{\partial\ln\phi}=\frac32G .
\label{eq:sens}
\end{equation}
A small relative change in height therefore alters the exponent one and a half times as much as an equal relative change in field, with the opposite sign.

\section{Exact solution, prefactor and neglected effects}

\subsection{Results carried over}

The metal lies at $x<0$. The barrier is $u=\phi-qFx$, with turning point $w=\phi/(qF)$, semiconductor mass $m$ and decay rate $\kappa_0=\sqrt{2m\phi}/\hbar$ at the interface. The WKB exponent is
\begin{equation}
G=\frac43\kappa_0w=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.
\label{eq:Gagain}
\end{equation}
The total band bending is $\Phi$. It remains to find the prefactor $P$ in $T\simeq Pe^{-G}$ and to treat the turning point without WKB.

\subsection{The outgoing wave}

The Schr\"odinger equation for $x>0$ is
\begin{equation}
\psi''=\frac{2mqF}{\hbar^2}(w-x)\psi .
\end{equation}
Define $\ell=[\hbar^2/(2mqF)]^{1/3}$ and $z=(w-x)/\ell$. Since $d^2/dx^2=\ell^{-2}d^2/dz^2$, the wave $\psi=C\,h(z)$ obeys the Airy equation
\begin{equation}
h''=z\,h .
\label{eq:airy}
\end{equation}
A solution is the contour integral
\begin{equation}
h(z)=\frac1\pi\int_{\mathcal C}e^{zt-t^3/3}\,dt .
\label{eq:contour}
\end{equation}
Indeed $h''-zh$ has the integrand $(t^2-z)e^{zt-t^3/3}$, which is minus the $t$ derivative of the exponential. It integrates to zero if the exponential vanishes at both ends of $\mathcal C$. This holds when $\mathcal C$ starts at infinity in the direction $e^{-2\pi i/3}$ and ends at $+\infty$, because $t^3\to+\infty$ in both directions.

For large $|z|$ the integral comes from saddle points, where $t^2=z$. The second derivative of $zt-t^3/3$ is $-2t$. Let $\zeta=\frac23|z|^{3/2}$.

Far beyond the barrier $z<0$, and $\mathcal C$ can be drawn through the single saddle $t=-i|z|^{1/2}$. The exponent there is $+i\zeta$. The second derivative is $2i|z|^{1/2}$, so the path of steepest descent has direction $e^{i\pi/4}$. The Gaussian integral gives
\begin{equation}
h\simeq\frac{1}{\sqrt\pi\,|z|^{1/4}}\,e^{i(\zeta+\pi/4)},\qquad z\to-\infty .
\label{eq:out}
\end{equation}
As $x$ increases, $\zeta$ increases, so with the time factor $e^{-iEt/\hbar}$ this wave travels away from the metal. It is the required solution. In terms of the standard real functions it is $h=\mathrm{Bi}+i\,\mathrm{Ai}$.

Deep inside the barrier $z>0$, and the dominant saddle is $t=+\sqrt z$, crossed along the real axis. The exponent is $\frac23z^{3/2}=\zeta$, and
\begin{equation}
h\simeq\frac{e^{\zeta}}{\sqrt\pi\,z^{1/4}},\qquad
h'\simeq\frac{z^{1/4}e^{\zeta}}{\sqrt\pi},\qquad z\to+\infty .
\label{eq:in}
\end{equation}
The other saddle contributes a term smaller by $e^{-2\zeta}$. Equations \eqref{eq:out} and \eqref{eq:in} join the two sides of the turning point, as WKB alone could not.

Flux conservation supplies one more fact. For real $z$ the quantity $\mathrm{Im}(h^*h')$ is constant, since its derivative is $\mathrm{Im}(|h'|^2+z|h|^2)=0$. From \eqref{eq:out}, $h'\simeq-i|z|^{1/2}h$, hence
\begin{equation}
\mathrm{Im}(h^*h')=-\frac1\pi .
\label{eq:wron}
\end{equation}

For a triangular barrier, WKB gives an exponent $G$ proportional to $\phi^{3/2}/F$, and the Airy solution $h$ now carries the outgoing wave through the turning point. It remains to match this wave to the metal, which gives the transmission and its prefactor, and to estimate the neglected effects.

Numbers in the example were calculated in double precision.
